# Optical and static permittivity of an insulator with one polar mode

Take a gate insulator with optical permittivity 3, a polar lattice mode whose transverse quantum is 50 meV, and a mode strength of 16931 meV². One wants the difference between its inverse optical and inverse static permittivities, because that difference measures how much of the field of a given charge the ions remove. The guess "strength over squared optical permittivity and squared transverse frequency" gives 0.7525. This cannot be right. The inverse optical permittivity is 0.3333, so the inverse static permittivity would be $0.3333-0.7525=-0.4192$, a negative number for a stable insulator. The fault lies in the frequency: the ions respond to a given charge with their longitudinal stiffness, and the correct difference is 0.2310. The theorem below fixes which frequency, which strength and how many factors of the optical permittivity belong in the formula.

## Setting and assumptions

All permittivities are relative to $\epsilon_0$. The assumptions are these.

1. The crystal is cubic, or isotropic, and has one polar mode. Its coordinate $u$ is the displacement of the positive ion relative to the negative ion in a cell of volume $V$. Fields vary slowly over a cell.
2. The lattice is harmonic and stable, with reduced mass $\mu$ and transverse frequency $\omega_T>0$. The mode carries a constant Born charge $q$, the dipole moment created per unit of $u$ at zero macroscopic field.
3. The electrons follow the field at once. Their response gives a constant $\varepsilon_\infty$, called optical here: it applies above the lattice mode but well below the electronic gap.
4. There are no mobile carriers. Damping is left out at first and restored later.

Let $E$ be the macroscopic field along $u$. At given $E$, the energy function of one cell is

$$
U_E=\tfrac12\mu\omega_T^2u^2-quE-\tfrac12V\epsilon_0(\varepsilon_\infty-1)E^2 .
$$

The force on the mode is $-\partial U_E/\partial u$ and the polarization is $P=-V^{-1}\partial U_E/\partial E$. With $D=\epsilon_0E+P$ this yields two material laws:

$$
\mu\ddot u=-\mu\omega_T^2u+qE, \tag{1}
$$

$$
D=\epsilon_0\varepsilon_\infty E+\frac{qu}{V}. \tag{2}
$$

The same $q$ stands in both because both come from the one term $-quE$. The mode strength is defined as

$$
S=\frac{q^2}{\epsilon_0\mu V}. \tag{3}
$$

Since $q^2/\epsilon_0$ has the unit J m, $S$ has the unit J/(kg m²) = s⁻². It is a squared frequency.

## The theorem

**Theorem.** Under assumptions 1 to 4, let $\varepsilon_s$ be the static permittivity and $\omega_L$ the frequency of free longitudinal vibration. Then

$$
\boxed{\;\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}=\frac{S}{\varepsilon_\infty^2\,\omega_L^2}\;} \tag{4}
$$

The proof uses two lemmas. The first finds the response at given $E$, the second the motion at given $D$.

**Lemma 1 (response at given field).** The permittivity is

$$
\varepsilon(\omega)=\varepsilon_\infty+\frac{S}{\omega_T^2-\omega^2}. \tag{5}
$$

*Proof.* Let all quantities vary as $e^{-i\omega t}$, so that $\ddot u=-\omega^2u$. Equation (1) becomes $\mu(\omega_T^2-\omega^2)u=qE$, hence

$$
u=\frac{qE}{\mu(\omega_T^2-\omega^2)} .
$$

Put this in (2) and divide by $\epsilon_0E$:

$$
\varepsilon(\omega)=\frac{D}{\epsilon_0E}
=\varepsilon_\infty+\frac{q^2}{\epsilon_0\mu V}\,\frac1{\omega_T^2-\omega^2}.
$$

The prefactor is $S$ by (3). ∎

**Lemma 2 (motion at given displacement field).** If $D$ is prescribed, the mode obeys

$$
\mu\ddot u=-\mu\omega_L^2u+\frac{qD}{\epsilon_0\varepsilon_\infty},
\qquad
\omega_L^2=\omega_T^2+\frac{S}{\varepsilon_\infty}, \tag{6}
$$

and $\omega_L$ is the zero of $\varepsilon(\omega)$.

*Proof.* Solve (2) for the field:

$$
E=\frac{1}{\epsilon_0\varepsilon_\infty}\left(D-\frac{qu}{V}\right). \tag{7}
$$

The minus sign says that the displaced ions oppose the field of the given charge. Insert (7) in (1):

$$
\mu\ddot u=-\left(\mu\omega_T^2+\frac{q^2}{\epsilon_0\varepsilon_\infty V}\right)u+\frac{qD}{\epsilon_0\varepsilon_\infty}.
$$

By (3), $q^2/(\epsilon_0V)=\mu S$, so the bracket equals $\mu(\omega_T^2+S/\varepsilon_\infty)$.

In a longitudinal wave the fields point along the wavevector $\mathbf k$. Without free charge $\mathbf k\cdot\mathbf D=0$, so $D=0$. The driving term then vanishes and the free frequency is the $\omega_L$ of (6). Finally, setting (5) to zero gives $\omega^2-\omega_T^2=S/\varepsilon_\infty$, which is the same frequency. ∎

**Proof of the theorem.** Hold $D$ constant and let the ions come to rest. With $\ddot u=0$, (6) gives

$$
u_s=\frac{qD}{\epsilon_0\varepsilon_\infty\,\mu\omega_L^2}. \tag{8}
$$

Put this displacement in (7) and multiply by $\epsilon_0/D$:

$$
\frac{\epsilon_0E}{D}
=\frac1{\varepsilon_\infty}-\frac{1}{\varepsilon_\infty}\,\frac{q}{VD}\,u_s
=\frac1{\varepsilon_\infty}-\frac{q^2}{\epsilon_0\mu V}\,\frac{1}{\varepsilon_\infty^2\omega_L^2}
=\frac1{\varepsilon_\infty}-\frac{S}{\varepsilon_\infty^2\omega_L^2}.
$$

At rest, $\epsilon_0E/D$ is $1/\varepsilon_s$ by definition. Rearranging gives (4). ∎

**Remark 1 (where each factor comes from).** One factor $1/\varepsilon_\infty$ enters through (8): the electrons screen the force that the given charge exerts on the ions. The other enters through (7): the electrons also screen the field that the displaced ions send back. The frequency is $\omega_L$ because at given $D$ each displacement builds up an opposing field, which adds $\mu S/\varepsilon_\infty$ to the spring constant.

**Remark 2 (a second road).** At $\omega=0$, (5) gives $\varepsilon_s-\varepsilon_\infty=S/\omega_T^2$. Multiplying $\varepsilon_s$ by $\omega_T^2$ gives

$$
\varepsilon_s\omega_T^2=\varepsilon_\infty\omega_T^2+S=\varepsilon_\infty\omega_L^2,
$$

which is the Lyddane–Sachs–Teller relation. Therefore

$$
\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}
=\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty\varepsilon_s}
=\frac{S}{\varepsilon_\infty\,(\varepsilon_s\omega_T^2)}
=\frac{S}{\varepsilon_\infty^2\omega_L^2}.
$$

**Remark 3 (the meaning of "strength").** The dimensionless step $\varepsilon_s-\varepsilon_\infty=S/\omega_T^2$ is also a measure of strength, but it cannot replace $S$ in (4): the right side would then carry the unit of an inverse squared frequency.

**Remark 4 (two limits).** For a weakly polar mode, $S\ll\varepsilon_\infty\omega_T^2$, the two frequencies nearly coincide and the difference tends to $S/(\varepsilon_\infty^2\omega_T^2)$. The guess in the opening paragraph is this limit used outside its range. For a soft mode, $\omega_T\to0$ at fixed $S$ and $\varepsilon_\infty$, the static permittivity diverges while $\omega_L^2\to S/\varepsilon_\infty$. The difference then tends to $1/\varepsilon_\infty$. It stays below this value for every $\omega_T>0$, since $\varepsilon_s$ is positive and finite.

## Energy released by the lattice

**Corollary.** If $D$ is switched on before the ions can move and is then held, the relaxation of the ions releases, per unit volume,

$$
w=\frac{D^2}{2\epsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right). \tag{9}
$$

*Proof.* The field energy and the energy stored in the polarized electrons add up to $\frac12\epsilon_0E^2+\frac12\epsilon_0(\varepsilon_\infty-1)E^2=\frac12\epsilon_0\varepsilon_\infty E^2$ per volume. With (7), the energy of a cell at given $D$ is

$$
U_D(u)=\tfrac12\mu\omega_T^2u^2+\frac{V}{2\epsilon_0\varepsilon_\infty}\left(D-\frac{qu}{V}\right)^2 .
$$

Expand the square and collect the terms in $u^2$, using (6):

$$
U_D(u)=\frac{VD^2}{2\epsilon_0\varepsilon_\infty}-\frac{qD}{\epsilon_0\varepsilon_\infty}u+\tfrac12\mu\omega_L^2u^2 .
$$

A parabola $-fu+\frac12Ku^2$ has its minimum at $u=f/K$, lower by $f^2/(2K)$ than at $u=0$. Here $f/K$ is $u_s$ of (8), and

$$
U_D(0)-U_D(u_s)=\frac{q^2D^2}{2\epsilon_0^2\varepsilon_\infty^2\mu\omega_L^2}
=\frac{VD^2}{2\epsilon_0}\,\frac{S}{\varepsilon_\infty^2\omega_L^2}.
$$

Division by $V$ and use of (4) give (9). ∎

## Damping

Add a friction force $-\mu\gamma\dot u$ to (1), with constant $\gamma>0$. In (5) the denominator becomes $\omega_T^2-z$ with $z=\omega^2+i\gamma\omega$.

**Proposition 1.** Friction leaves (4) unchanged, with $\omega_L^2=\omega_T^2+S/\varepsilon_\infty$. For $\gamma<2\omega_L$ this $\omega_L$ is the modulus of the complex zeros of $\varepsilon$. Moreover,

$$
\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}=\frac2\pi\int_0^\infty\mathrm{Im}\!\left[-\frac1{\varepsilon(\omega)}\right]\frac{d\omega}{\omega}. \tag{10}
$$

*Proof.* At $\omega=0$ the friction term vanishes, so $\varepsilon_s$ is unchanged. The zeros obey $\omega^2+i\gamma\omega-\omega_L^2=0$, or $\omega=-i\gamma/2\pm\sqrt{\omega_L^2-\gamma^2/4}$. When the root is real, the squared modulus is $\gamma^2/4+\omega_L^2-\gamma^2/4=\omega_L^2$.

For the integral, write $\varepsilon=\varepsilon_\infty(\omega_L^2-z)/(\omega_T^2-z)$. Since $\omega_L^2-\omega_T^2=S/\varepsilon_\infty$,

$$
\frac1\varepsilon=\frac1{\varepsilon_\infty}\left[1-\frac{\omega_L^2-\omega_T^2}{\omega_L^2-z}\right]
=\frac1{\varepsilon_\infty}-\frac{S}{\varepsilon_\infty^2}\,\frac1{\omega_L^2-\omega^2-i\gamma\omega}. \tag{11}
$$

The right side of (10) is therefore $(2/\pi)(S/\varepsilon_\infty^2)I$, where

$$
I=\int_0^\infty\frac{\gamma\,d\omega}{(\omega_L^2-\omega^2)^2+\gamma^2\omega^2}.
$$

The substitution $\omega\to\omega_L^2/\omega$ turns $I$ into the same integral with an extra factor $\omega^2/\omega_L^2$. Take half the sum of the two forms and divide numerator and denominator by $\omega^2$:

$$
I=\frac1{2\omega_L^2}\int_0^\infty\frac{\gamma\,(1+\omega_L^2/\omega^2)\,d\omega}{(\omega-\omega_L^2/\omega)^2+\gamma^2}.
$$

With $s=\omega-\omega_L^2/\omega$, the numerator is $\gamma\,ds$ and $s$ runs from $-\infty$ to $\infty$. The integral is $\pi$, so $I=\pi/(2\omega_L^2)$, and (10) reduces to (4). ∎

## More than one polar mode

**Proposition 2.** Let $\varepsilon(\omega)=\varepsilon_\infty+\sum_jS_j/(\omega_{Tj}^2-\omega^2)$, with $n$ different $\omega_{Tj}>0$ and all $S_j>0$. Then $\varepsilon$ has $n$ positive zeros $\omega_{Lj}$, and

$$
\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}=\sum_j\frac{R_j}{\omega_{Lj}^2},\qquad
R_j=\frac{2\omega_{Lj}}{\varepsilon'(\omega_{Lj})}>0,\qquad
\sum_jR_j=\frac{\sum_jS_j}{\varepsilon_\infty^2}. \tag{12}
$$

*Proof.* Let $x=\omega^2$. Then $d\varepsilon/dx=\sum_jS_j/(\omega_{Tj}^2-x)^2>0$. Between neighbouring poles $\varepsilon$ rises from $-\infty$ to $+\infty$, and above the last pole from $-\infty$ to $\varepsilon_\infty$. Each of these $n$ intervals holds one simple zero. Below the first pole $\varepsilon>0$ for $x\ge0$.

The function $1/\varepsilon$ is rational in $x$, tends to $1/\varepsilon_\infty$ at large $x$, and has simple poles at these zeros with residues $R_j=1/(d\varepsilon/dx)$. Because $d\varepsilon/d\omega=2\omega\,d\varepsilon/dx$, this is the $R_j$ of (12). Partial fractions give

$$
\frac1\varepsilon=\frac1{\varepsilon_\infty}+\sum_j\frac{R_j}{x-\omega_{Lj}^2}.
$$

Setting $x=0$ proves the first relation. At large $x$, the terms in $1/x$ are $\sum_jR_j$ here and $\sum_jS_j/\varepsilon_\infty^2$ from the direct expansion of $1/\varepsilon$. They must agree. ∎

For $n\ge2$, replacing every $\omega_{Lj}$ in (12) by the highest one makes the sum smaller. The one-mode formula with total strength and highest longitudinal frequency is thus too low. Take a round model with $\varepsilon_\infty=5$, transverse quanta 30 and 50 meV, and permittivity steps 12 and 4. Then $\varepsilon_s=21$ and the true difference is $1/5-1/21=0.1524$. The total strength is $12\cdot30^2+4\cdot50^2=20800$ meV², the longitudinal quanta are 39.75 and 77.33 meV, and the one-mode formula gives $20800/(25\cdot77.33^2)=0.1391$, which is 8.7 % below the true value.

## Worked example: a film like magnesium oxide

Magnesium oxide is a crystalline gate insulator. Its rocksalt structure has two ions per primitive cell, hence one polar mode by symmetry. Rough inputs are $\varepsilon_\infty=3$, $\hbar\omega_T=50$ meV, $q=2e$ and a lattice constant of 0.42 nm. The cell volume is $0.42^3/4=0.01852$ nm³ and the reduced mass is 9.648 u. Equation (3) then gives $\hbar^2S=16931$ meV². Squared quanta may replace squared frequencies in (4), since $\hbar^2$ cancels. The remaining steps are

$$
\varepsilon_s=3+\frac{16931}{50^2}=9.772,\qquad
\hbar\omega_L=\sqrt{50^2+\frac{16931}{3}}=90.24\ \text{meV},
$$

$$
\frac13-\frac1{9.772}=0.2310,\qquad
\frac{16931}{3^2\cdot90.24^2}=0.2310 .
$$

The digits serve the comparison; the inputs justify about $\varepsilon_s\approx10$ and $\hbar\omega_L\approx90$ meV. Two further evaluations with a damping quantum of 3 meV, one integrating the equation of motion after a step of $D$ and one evaluating (10) numerically, both give 0.2310.

**The field in the film.** Let the film be 5 nm thick, with a settled field of 1 MV/cm. Then $D=\epsilon_0\varepsilon_sE=0.865$ µC/cm². Suppose, as a thought experiment, that this $D$ appears suddenly. Before the ions move, the field is $9.772/3=3.26$ MV/cm and the voltage 1.63 V; after settling the voltage is 0.50 V. The ions end up displaced by 0.35 pm, and (9) gives 0.113 meV released per MgO unit.

On the way the field changes sign. Without damping, (6) gives $u=u_s(1-\cos\omega_Lt)$, so after half a period the ions have moved by $2u_s$ and

$$
\frac{\epsilon_0E}{D}=\frac1{\varepsilon_\infty}-2\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)=\frac2{\varepsilon_s}-\frac1{\varepsilon_\infty}.
$$

This is negative when $\varepsilon_s>2\varepsilon_\infty$, as here, and corresponds to $2-3.26=-1.26$ MV/cm. With damping the computed value is −1.14 MV/cm. The period is 46 fs, and for the assumed damping quantum of 3 meV the amplitude decays in $2/\gamma\approx440$ fs; this time is set by that rough input.

A real gate is far slower. For a linear ramp of duration $T$ starting from rest, the undamped solution of (6) is $u=u_s[t/T-\sin(\omega_Lt)/(\omega_LT)]$. This holds for $t\le T$, and during the ramp the field departs from its static value by at most $(3.26-1)/(\omega_LT)$ MV/cm. With $\omega_L=137$ rad/ps and $T=10$ ps this is 0.0016 MV/cm; integration with damping gives 0.0017 MV/cm. After the ramp stops, the undamped mode rings with $2|\sin(\omega_LT/2)|$ times this amplitude, at most 0.0033 MV/cm. If the voltage across the film itself rather than $D$ is ramped, the ions ring at $\omega_T$ instead, and during the same ramp $D$ departs from its static value by about 0.09 % of its final value. On such time scales the film responds with $\varepsilon_s$. A layer in series (electrode screening, interlayer or channel) with thickness over permittivity $\lambda$ changes the picture at fixed gate voltage: for a film of thickness $d_f$ the ringing obeys $\varepsilon(\omega)=-d_f/\lambda$. If $\lambda$ is positive and independent of frequency, the ringing lies between $\omega_T$ and $\omega_L$. A polar interlayer such as SiO₂ or a channel with mobile carriers has a $\lambda$ that depends on frequency and can turn negative; the stack then has further coupled modes, some of them outside this range. For $\lambda=0.1$ nm and this film the quantum is 53 meV, and the capacitance corresponds to a permittivity of 8.2 instead of 9.8.

**What the model leaves out.** Of the errors in the identity estimated here for this film, the largest comes from anharmonicity, which breaks assumption 2 and adds structure to the one-mode response. Magnesium oxide has a weak two-phonon shoulder, taken roughly as an undamped second oscillator at 80 meV with a permittivity step of 0.05. It moves the upper zero of $\varepsilon$ to 91.9 meV. Using that zero with the main mode's $S$ gives a result 3.9 % below the true difference for the same permittivity. If the Born charge is constant, the shoulder borrows its strength from the mode and the $S$ of (3) is the sum of both strengths, here $16931+0.05\cdot80^2=17251$ meV², since the shoulder was added on top of the main mode; with that $S$ the result is 2.1 % below. If instead the sum is kept at the 16931 meV² that $q=2e$ gives, it is 2.2 % below. The real shoulder is broad; a rough width of 13 meV lowers the first error to about 3 %. With damping $\omega_L$ can be read from the zero of the real part, the complex zero or the loss peak, and for two independently damped oscillators, with a main-mode damping of up to 3 meV, the error lies between 2.9 and 3.4 % with the main mode's $S$ and between 1.0 and 1.6 % with the summed strength. Electronic dispersion, modelled by an oscillator at 10 eV, causes an error of 0.004 %. Reading $\omega_L$ from the peak of the damped loss function causes 0.03 %.

Within the one-mode model, warming changes the parameters rather than the identity. In the real crystal the two-phonon shoulder also gains weight on warming, so the error it causes grows. If $\hbar\omega_T$ softens by a rough 1 meV at fixed $S$ and $\varepsilon_\infty$, then $\varepsilon_s$ rises to 10.05 and the difference grows by 1.2 %. Thermal expansion lowers $S$; with a volume larger by 1 % and with $\varepsilon_\infty$ and $q$ held fixed the growth is 0.9 %. This figure is sensitive to $\varepsilon_\infty$: if it falls to 2.967, as the Clausius–Mossotti relation gives at fixed polarizability, the growth is 2.4 %, and if it rises by 0.02 the growth almost vanishes. For anharmonicity, let the restoring force be multiplied by $1+20(u/d)^2$, with bond length $d=210$ pm and a rough coefficient. With the field held at 1 MV/cm the displacement falls by 0.005 %; with $D$ held it falls by 0.002 %. These are classical values for ions at rest and measure only the field-dependent part. For a single-cell oscillator the zero-point amplitude is about 7 pm, far above 0.35 pm, and through it the same term lowers the linear response by about 5 % at zero temperature and 7 % at 300 K; that part is already contained in a measured $\omega_T$.

The thought experiment must also respect the film's limits. The initial 3.26 MV/cm is 0.41 of a rough breakdown field of 8 MV/cm. For a barrier of 3 eV and a tunnelling mass of 0.4 electron masses, the semiclassical transmission at that field is about $2\times10^{-21}$. With $10^{15}$ attempts per second, the fraction of charge lost in 440 fs is about $10^{-18}$, so holding $D$ fixed is sound in this model. The estimate uses a parabolic mass and no image force; a two-band dispersion with a gap of 7.8 eV together with image lowering raises the fraction to about $10^{-14}$, which is still negligible. The conclusion depends on the barrier height: with a parabolic mass and image lowering the fraction is about $10^{-6}$ for a barrier of 1.5 eV and a few percent for 1 eV.

**Real gate stacks.** The values used for magnesium oxide are typical of the bulk crystal. A 5 nm film holds about 24 atomic planes, so its two boundary planes make up 8 % of the thickness; their response can differ from that of the bulk and is not among the errors estimated above. A stack with an interlayer breaks the assumption of a single uniform layer. With the same $D$ in every layer, the voltage is $\sum_iDt_i/(\epsilon_0\varepsilon_i)$, so the inverse permittivity of the stack is the thickness-weighted mean of the layers' inverse values, and the difference in (4) averages in the same way. An interlayer with negligible lattice response that takes up a tenth of the thickness lowers the stack's difference by a tenth. The common interlayer SiO₂ is not of this kind: with rough values $\varepsilon_\infty\approx2.1$ and $\varepsilon_s\approx3.9$ its own difference is $1/2.1-1/3.9=0.22$, close to the 0.231 of the film, so a tenth of it lowers the stack's difference by only about 0.5 %. Monoclinic hafnium oxide has several polar modes and its permittivity depends on direction, so (4) does not apply to it. For a film whose response is isotropic on average and fits the sum in Proposition 2, (12) takes the place of (4). A random polycrystal of anisotropic grains need not fit such a sum, since its averaged response can absorb over whole frequency bands. The 8.7 % found above belongs to the round two-mode model and is not a value for hafnium oxide.

The numerical output below lists the inputs and results of the main cases; several side estimates quoted above are not in it. Its quartic coefficient 10 multiplies $(u/d)^2$ in the elastic energy and corresponds to the factor 20 in the force.

## Numbers as computed

```
MgO-like film, rough inputs
optical permittivity: 3.0
transverse quantum: 50.0 meV
Born charge: 2.0 e
lattice constant: 0.42 nm
cell volume: 0.01852 nm^3
reduced mass: 9.648 u
damping quantum: 3.0 meV
Mode and identity
mode strength S: 16931.1 meV^2
square root of S: 130.12 meV
static permittivity: 9.772
longitudinal quantum: 90.243 meV
longitudinal frequency: 137.10 rad/ps
left side: 0.231005
right side: 0.231005
from time integration: 0.231005
from loss integral: 0.231005
wrong, w_T for w_L: 0.7525
wrong, step for S: 9.240e-05 meV^-2
Film at fixed D
thickness: 5.0 nm
settled field: 1.00 MV/cm
D: 0.8653 uC/cm2
field before ions move: 3.257 MV/cm
field at first overshoot: -1.143 MV/cm
voltage before ions move: 1.629 V
settled voltage: 0.500 V
longitudinal period: 45.83 fs
amplitude decay time: 439 fs
ionic displacement: 0.3466 pm
energy released per MgO: 0.1129 meV
largest lag, 10 ps ramp: 0.00166 MV/cm
Two-mode model: eps_inf 5; 30, 50 meV; steps 12, 4
longitudinal quanta: 39.75, 77.33 meV
true difference: 0.15238
total S over top w_L^2: 0.13914
error of that: -8.69 %
Neglected effects, rough inputs
shoulder: 80 meV, step 0.05
zero with shoulder: 91.94 meV
identity error, shoulder: -3.88 %
electronic oscillator: 10 eV
identity error, dispersion: 0.0038 %
identity error, loss peak: 0.0276 %
softening on warming: 1.0 meV
static permittivity, softened: 10.052
change of left side: 1.23 %
quartic coefficient: 10; bond 210 pm
displacement change, quartic: -0.0054 %
breakdown field: 8 MV/cm
fast field / breakdown: 0.407
barrier 3.0 eV, tunnel mass 0.4 m_e
tunnel transmission, fast field: 2.1e-21
attempt rate: 1e+15 1/s
charge fraction lost in decay time: 9.2e-19
```
